# Longitudinal–Transverse Phonon Splitting from Born Charges and the Macroscopic Field: a numerical check

```python
"""Result under test: for small q the dynamical matrix of a polar insulator is
D(q) = D0 + (e^2/(eps0*V)) * w w^T / (n.eps_inf.n),  w_k = (n.Z_k)/sqrt(M_k).
n: unit wavevector; Z_k: Born charge tensor (first index polarization, second
index displacement); V: cell volume; M_k: ion mass; D0: zero macroscopic field.
A microscopic model of charged polarizable ions tests this by Ewald sums.
Model units: e = 1, 4*pi*eps0 = 1, unit length and unit mass.
The AlN example uses rough typical inputs and squared energies in meV^2.
"""
from itertools import product
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import erfc

CELLS = np.array(list(product(range(-6, 7), repeat=3)), dtype=float)
I3 = np.eye(3)


def dipole_sum(lattice, sites, q, eta):
    """Field at site i per dipole at site j; the k=0 term is absent at q=0."""
    n = len(sites)
    volume = abs(np.linalg.det(lattice))
    recip = 2*np.pi*np.linalg.inv(lattice).T
    G = CELLS @ recip
    k = G + q
    k2 = np.sum(k*k, axis=1)
    keep = k2 > 1e-14
    G, k, k2 = G[keep], k[keep], k2[keep]
    weight = 4*np.pi/volume*np.exp(-k2/(4*eta**2))/k2
    T = np.zeros((3*n, 3*n), complex)
    for i in range(n):
        for j in range(n):
            tau = sites[j] - sites[i]
            d = CELLS @ lattice + tau
            r = np.linalg.norm(d, axis=1)
            d, r = d[r > 1e-9], r[r > 1e-9]
            gauss = 2*eta/np.sqrt(np.pi)*np.exp(-(eta*r)**2)
            b = erfc(eta*r)/r**3 + gauss/r**2
            c = 3*erfc(eta*r)/r**5 + gauss*(2*eta**2 + 3/r**2)/r**2
            phase = np.exp(1j*(d @ q))
            block = (d*(c*phase)[:, None]).T @ d - np.sum(b*phase)*I3
            wave = weight*np.exp(-1j*(G @ tau))
            block = block - (k*wave[:, None]).T @ k
            if i == j:
                block = block + 4*eta**3/(3*np.sqrt(np.pi))*I3
            T[3*i:3*i+3, 3*j:3*j+3] = block
    return T


# Check of the lattice sum: cubic symmetry fixes the zero-field local field.
cubic = dipole_sum(I3, np.zeros((1, 3)), np.zeros(3), 2.0)
assert np.allclose(cubic, 4*np.pi/3*I3, atol=1e-8)

# Triclinic crystal with every ion at an inversion centre.
lattice = np.array([[1, 0, 0], [0.15, 1.1, 0], [0.1, -0.2, 1.4]])
fractions = np.array([[0, 0, 0], [0.5, 0.5, 0.5], [0.5, 0.5, 0]])
sites = fractions @ lattice
charge = np.array([2.0, -1.2, -0.8])
alpha = np.array([0.03, 0.04, 0.035])
mass = np.array([3.0, 1.0, 1.5])
k_radial, k_isotropic, bond_cut = 20.0, 6.0, 1.1
volume = abs(np.linalg.det(lattice))
Q = np.diag(np.repeat(charge, 3))
root_mass = np.sqrt(np.repeat(mass, 3))
mass_matrix = np.outer(root_mass, root_mass)
uniform = np.tile(I3, (3, 1))
zero = np.zeros(3)
T0 = dipole_sum(lattice, sites, zero, 2.0)
assert np.allclose(T0, dipole_sum(lattice, sites, zero, 2.3), atol=1e-7)
T0 = T0.real
static_gradient = np.zeros((9, 9))
for i in range(3):
    s = slice(3*i, 3*i+3)
    static_gradient[s, s] = -(T0 @ Q @ uniform)[s]
    assert abs(np.trace(static_gradient[s, s])) < 1e-7  # Laplace equation


def springs(q):
    S = np.zeros((9, 9), complex)
    for i in range(3):
        for j in range(3):
            if i == j:
                continue
            for d in CELLS @ lattice + sites[j] - sites[i]:
                r = np.linalg.norm(d)
                if r < bond_cut:
                    K = k_radial*np.outer(d, d)/r**2 + k_isotropic*I3
                    S[3*i:3*i+3, 3*i:3*i+3] += K
                    S[3*i:3*i+3, 3*j:3*j+3] -= K*np.exp(1j*(d @ q))
    return S


def microscopic(q):
    """Ion block, dipole-ion coupling, dipole block and dynamical matrix."""
    T = dipole_sum(lattice, sites, q, 2.0)
    ion = springs(q) - Q @ T @ Q - Q @ static_gradient
    coupling = T @ Q + static_gradient
    dipole = np.diag(np.repeat(1/alpha, 3)) - T
    force = ion - coupling.conj().T @ np.linalg.solve(dipole, coupling)
    return ion, coupling, dipole, force/mass_matrix


ion0, coupling0, dipole0, D0 = [m.real for m in microscopic(zero)]
assert np.linalg.eigvalsh(dipole0)[0] > 0
born = uniform.T @ (Q + np.linalg.solve(dipole0, coupling0))
eps_inf = I3 + 4*np.pi/volume*uniform.T @ np.linalg.solve(dipole0, uniform)
assert np.allclose(born @ uniform, 0, atol=1e-7)
lam0, modes0 = np.linalg.eigh(D0)
assert np.max(abs(lam0[:3])) < 1e-6 and lam0[3] > 0


def field_term(n, transposed=False):
    if transposed:
        projected = np.concatenate([born[:, 3*i:3*i+3] @ n for i in range(3)])
    else:
        projected = n @ born
    w = projected/root_mass
    return 4*np.pi/volume*np.outer(w, w)/(n @ eps_inf @ n)


n_hat = np.array([0.5, -0.3, 0.7])
n_hat /= np.linalg.norm(n_hat)
q_small = 1e-3
D_direct = microscopic(q_small*n_hat)[3]
error_good = np.max(abs(D_direct - D0 - field_term(n_hat)))
error_swap = np.max(abs(D_direct - D0 - field_term(n_hat, True)))
error_none = np.max(abs(D_direct - D0))
assert error_good < 1e-4
assert error_swap > 20*error_good
assert error_none > 1000*error_good
error_q = [np.max(abs(microscopic(q*n_hat)[3] - D0 - field_term(n_hat)))
           for q in (0.04, 0.02)]
assert 3.8 < error_q[0]/error_q[1] < 4.2

lam_direct = np.linalg.eigvalsh(D_direct)
lam_formula = np.linalg.eigvalsh(D0 + field_term(n_hat))
assert np.allclose(lam_direct[3:], lam_formula[3:], atol=1e-4)
assert np.all(lam_direct[3:] >= lam0[3:] - 1e-4)
assert np.all(lam_direct[3:-1] <= lam0[4:] + 1e-4)

# Static permittivity from joint relaxation of ions and electronic dipoles.
joint = np.block([[ion0, -coupling0.T], [-coupling0, dipole0]])
source = np.vstack([Q @ uniform, uniform])
response = np.linalg.lstsq(joint, source, rcond=1e-10)[0]
eps_static = I3 + 4*np.pi/volume*source.T @ response
ratio_modes = np.prod(lam_direct[3:]/lam0[3:])
ratio_eps = (n_hat @ eps_static @ n_hat)/(n_hat @ eps_inf @ n_hat)
assert abs(ratio_modes/ratio_eps - 1) < 1e-4

# A wavevector perpendicular to the top mode's dipole leaves that mode fixed.
mode_dipole = born @ (modes0[:, -1]/root_mass)
assert np.linalg.norm(mode_dipole) > 1e-3
n_perp = np.cross(mode_dipole, [0.3, -0.5, 0.8])
n_perp /= np.linalg.norm(n_perp)
lam_perp = np.linalg.eigvalsh(microscopic(q_small*n_perp)[3])
unshifted = lam_perp[np.argmin(abs(lam_perp - lam0[-1]))]
assert abs(unshifted/lam0[-1] - 1) < 1e-5

# AlN: x lies in the basal plane and z along c.
a_nm, c_nm = 0.311, 0.498
m_al, m_n = 26.98, 14.01
TO = np.array([83.0, 76.0])
Z = np.array([2.5, 2.7])
eps_hi = np.array([4.2, 4.4])
V_fu = np.sqrt(3)/4*a_nm**2*c_nm
mu = m_al*m_n/(m_al + m_n)
hbar_mev = sc.hbar/sc.e*1e3
unit_strength = hbar_mev**2*sc.e**2/(sc.epsilon_0*V_fu*1e-27*sc.atomic_mass)
strength = unit_strength/mu
eps_lo = eps_hi + strength*Z**2/TO**2


def angular_matrix(degrees):
    t = np.radians(degrees)
    n = np.array([np.sin(t), np.cos(t)])
    return np.diag(TO**2) + strength*np.outer(n*Z, n*Z)/np.sum(n*n*eps_hi)


def eps_along(energy, degrees):
    t = np.radians(degrees)
    n2 = np.array([np.sin(t)**2, np.cos(t)**2])
    return np.sum(n2*(eps_hi + strength*Z**2/(TO**2 - energy**2)))


angles = [0, 30, 45, 60, 90]
levels = {t: np.sqrt(np.linalg.eigvalsh(angular_matrix(t))) for t in angles}
for t in (30, 45, 60):
    low = brentq(eps_along, TO[1]*(1+1e-9), TO[0]*(1-1e-9), args=(t,))
    high = brentq(eps_along, TO[0]*(1+1e-9), 300, args=(t,))
    assert np.allclose(levels[t], [low, high], rtol=1e-8)
ratio45 = np.prod(levels[45]**2)/np.prod(TO**2)
assert abs(ratio45 - np.sum(eps_lo)/np.sum(eps_hi)) < 1e-9

# Full four-atom cell: two Al and two N, each Al joined to each N.
masses4 = np.array([m_al, m_al, m_n, m_n])
signs4 = np.array([1, 1, -1, -1])
TO3, Z3 = TO[[0, 0, 1]], Z[[0, 0, 1]]
D4 = np.zeros((12, 12))
for axis in range(3):
    K = mu*TO3[axis]**2/2
    graph = K*np.array([[2, 0, -1, -1], [0, 2, -1, -1],
                        [-1, -1, 2, 0], [-1, -1, 0, 2]])
    D4[axis::3, axis::3] = graph/np.sqrt(np.outer(masses4, masses4))
n45 = np.array([1, 0, 1])/np.sqrt(2)
w4 = np.concatenate([s*n45*Z3/np.sqrt(m) for s, m in zip(signs4, masses4)])
D4 += unit_strength/2*np.outer(w4, w4)/np.mean(eps_hi)
top_three = np.sqrt(np.linalg.eigvalsh(D4)[-3:])
assert np.allclose(top_three, sorted([*levels[45], TO[0]]), rtol=1e-9)

LO = levels[90][1]
LO_bare = np.sqrt(TO[0]**2 + strength*Z[0]**2)
field = Z[0]*sc.e*1e-12/(sc.epsilon_0*eps_hi[0]*V_fu*1e-27)
gap_from_field = hbar_mev**2*sc.e*Z[0]*field/(mu*sc.atomic_mass*1e-12)
assert abs(gap_from_field/(LO**2 - TO[0]**2) - 1) < 1e-9
kT = sc.k*400/sc.e*1e3
occupation = 1/np.expm1(np.array([TO[0], LO])/kT)

# Rough sizes of neglected effects. The factor exp(-qt) holds for an isotropic
# film; near the basal LO energy the field in a c-axis AlN film does not decay so.
q_nm, thickness = 0.5, 50.0
hc = sc.hbar*sc.c/sc.e*1e12
q_light = np.sqrt(eps_lo[0])*TO[0]/hc
polariton = brentq(lambda x: eps_along(x, 90)*x*x - (hc*q_nm)**2,
                   60, TO[0]*(1-1e-12), xtol=1e-12)
retardation = TO[0] - polariton


def chain_energy(q):
    off = -(1 + np.exp(-1j*q*c_nm/2))/np.sqrt(m_al*m_n)
    matrix = np.array([[2/m_al, off], [np.conj(off), 2/m_n]])
    return np.sqrt(np.linalg.eigvalsh(matrix)[-1])


dispersion = LO*(1 - chain_energy(q_nm)/chain_energy(0))
carriers, m_eff = 1e16, 0.3
plasma2 = hbar_mev**2*carriers*1e6*sc.e**2/(sc.epsilon_0*m_eff*sc.m_e)
LO_doped = brentq(lambda x: eps_along(x, 90) - plasma2/x**2,
                  TO[0]*(1+1e-9), 300, xtol=1e-11)
lifetime = 0.5
gruneisen, expansion, bulk, stress = 1.2, 1.3e-5, 200.0, 1.0
heat_shift = LO*gruneisen*expansion*100
stress_shift = LO*gruneisen*2*stress/(3*bulk)
e33, C33 = 1.5, 390.0
piezo_eps = e33**2/(C33*1e9*sc.epsilon_0)


def row(values, digits=4):
    return " ".join(f"{x:.{digits}f}" for x in values)


print("MODEL, reduced units")
for label, vector in zip("abc", lattice):
    print(f"lattice vector {label}: {row(vector, 2)}")
for i in range(3):
    print(f"ion {i+1} fractional position: {row(fractions[i], 1)}")
print("ion charges:", row(charge, 1))
print("polarizabilities:", row(alpha, 3))
print("masses:", row(mass, 1))
print(f"springs radial, isotropic: {k_radial:.0f}, {k_isotropic:.0f}"
      f"; bond cutoff {bond_cut:.1f}")
print(f"q direction: {row(n_hat)}; q = {q_small:.3f}")
print("zero-field optical frequencies:", row(np.sqrt(lam0[3:])))
print("Ewald optical frequencies:", row(np.sqrt(lam_direct[3:])))
print("formula optical frequencies:", row(np.sqrt(lam_formula[3:])))
print(f"largest matrix error, formula: {error_good:.2e}")
print(f"largest matrix error, indices swapped: {error_swap:.2e}")
print(f"largest matrix error, no field term: {error_none:.2e}")
print(f"error ratio, q=0.04 to q=0.02: {error_q[0]/error_q[1]:.3f}")
print(f"mode product ratio: {ratio_modes:.6f}")
print(f"permittivity ratio: {ratio_eps:.6f}")
print(f"top mode, zero field and q normal to dipole: "
      f"{np.sqrt(lam0[-1]):.6f}, {np.sqrt(unshifted):.6f}")
print("AlN, rough inputs; pairs are basal, c axis")
print(f"a, c: {a_nm:.3f}, {c_nm:.3f} nm")
print(f"Al, N masses: {m_al:.2f}, {m_n:.2f} u; reduced {mu:.3f} u")
print(f"TO energies: {row(TO, 1)} meV")
print(f"Born charges of Al: {row(Z, 1)} e")
print(f"high-frequency permittivity: {row(eps_hi, 1)}")
print(f"volume per formula unit: {V_fu:.5f} nm^3")
print(f"hbar^2 e^2/(eps0 V mu): {strength:.1f} meV^2")
M45 = angular_matrix(45)
print(f"45 deg matrix xx, zz, xz: "
      f"{M45[0,0]:.1f}, {M45[1,1]:.1f}, {M45[0,1]:.1f} meV^2")
for t in angles:
    print(f"q at {t} deg from c, two modes: {row(levels[t], 2)} meV")
print(f"basal LO without electronic screening: {LO_bare:.2f} meV")
print(f"fixed-strain static permittivity: {row(eps_lo, 3)}")
print(f"45 deg mode product ratio: {ratio45:.4f}")
print(f"field magnitude for 1 pm basal shift: {field/1e8:.3f} MV/cm")
print(f"400 K occupation, basal TO, LO: {row(occupation)}")
print(f"q: {q_nm:.1f} /nm; light crossover: {q_light:.5f} /nm")
print(f"retardation lowers basal TO by: {retardation:.2e} meV")
print(f"chain dispersion lowers LO by: {dispersion:.4f} meV")
print(f"film {thickness:.0f} nm; surface factor exp(-qt) if isotropic: "
      f"{np.exp(-q_nm*thickness):.2e}")
print(f"carriers {carriers:.0e} /cm^3, mass {m_eff:.1f} m_e: "
      f"long-wavelength LO rise {LO_doped-LO:.4f} meV")
print(f"LO lifetime {lifetime:.1f} ps: width "
      f"{hbar_mev/(lifetime*1e-12):.2f} meV")
print(f"Gruneisen {gruneisen:.1f}, volume expansion {expansion:.1e} /K")
print(f"expansion, 300 to 400 K, lowers LO by: {heat_shift:.3f} meV")
print(f"biaxial tension {stress:.1f} GPa, bulk modulus {bulk:.0f} GPa: "
      f"isotropic-elasticity LO drop {stress_shift:.3f} meV")
print(f"e33 {e33:.1f} C/m^2, C33 {C33:.0f} GPa: "
      f"added c-axis permittivity {piezo_eps:.3f}")
print("success")
```

Running it gives:

```
MODEL, reduced units
lattice vector a: 1.00 0.00 0.00
lattice vector b: 0.15 1.10 0.00
lattice vector c: 0.10 -0.20 1.40
ion 1 fractional position: 0.0 0.0 0.0
ion 2 fractional position: 0.5 0.5 0.5
ion 3 fractional position: 0.5 0.5 0.0
ion charges: 2.0 -1.2 -0.8
polarizabilities: 0.030 0.040 0.035
masses: 3.0 1.0 1.5
springs radial, isotropic: 20, 6; bond cutoff 1.1
q direction: 0.5488 -0.3293 0.7683; q = 0.001
zero-field optical frequencies: 4.2154 7.3825 7.5130 10.6769 11.5264 14.2188
Ewald optical frequencies: 5.0302 7.4077 7.5348 10.7749 11.5474 14.8161
formula optical frequencies: 5.0302 7.4077 7.5348 10.7749 11.5474 14.8161
largest matrix error, formula: 1.63e-05
largest matrix error, indices swapped: 1.27e+00
largest matrix error, no field term: 1.17e+01
error ratio, q=0.04 to q=0.02: 4.000
mode product ratio: 1.600369
permittivity ratio: 1.600369
top mode, zero field and q normal to dipole: 14.218827, 14.218827
AlN, rough inputs; pairs are basal, c axis
a, c: 0.311, 0.498 nm
Al, N masses: 26.98, 14.01 u; reduced 9.222 u
TO energies: 83.0 76.0 meV
Born charges of Al: 2.5 2.7 e
high-frequency permittivity: 4.2 4.4
volume per formula unit: 0.02086 nm^3
hbar^2 e^2/(eps0 V mu): 3932.8 meV^2
45 deg matrix xx, zz, xz: 9747.1, 9109.7, 3086.8 meV^2
q at 0 deg from c, two modes: 83.00 110.87 meV
q at 30 deg from c, two modes: 81.27 111.43 meV
q at 45 deg from c, two modes: 79.53 111.94 meV
q at 60 deg from c, two modes: 77.78 112.43 meV
q at 90 deg from c, two modes: 76.00 112.88 meV
basal LO without electronic screening: 177.39 meV
fixed-strain static permittivity: 7.768 9.364
45 deg mode product ratio: 1.9921
field magnitude for 1 pm basal shift: 5.164 MV/cm
400 K occupation, basal TO, LO: 0.0989 0.0393
q: 0.5 /nm; light crossover: 0.00117 /nm
retardation lowers basal TO by: 1.05e-04 meV
chain dispersion lowers LO by: 0.0492 meV
film 50 nm; surface factor exp(-qt) if isotropic: 1.39e-11
carriers 1e+16 /cm^3, mass 0.3 m_e: long-wavelength LO rise 0.0223 meV
LO lifetime 0.5 ps: width 1.32 meV
Gruneisen 1.2, volume expansion 1.3e-05 /K
expansion, 300 to 400 K, lowers LO by: 0.176 meV
biaxial tension 1.0 GPa, bulk modulus 200 GPa: isotropic-elasticity LO drop 0.452 meV
e33 1.5 C/m^2, C33 390 GPa: added c-axis permittivity 0.652
success
```
